# Preparing Genealogical Spin States with the Inverse Schur Transform

## A weight that factors

Two sites, A and B, each carry four electrons with parallel spins, so each site has spin 2. The two spins are coupled to a singlet. The determinant with all spins up on A and all down on B has weight 0.200000 in this singlet, and the number factors as

$$\tfrac12\cdot\tfrac23\cdot\tfrac34\cdot\tfrac45=\tfrac15 .$$

The four factors are branch probabilities of successive rotations in a quantum circuit that builds the singlet one electron at a time. This section derives the circuit, counts its gates and bounds its rounding error.

## One coupling step

Let qubit value $s=0$ mean spin up and $s=1$ spin down, with $\hbar=1$. A genealogical configuration state function (CSF) is fixed by its total spin projection and a path $p_1\dots p_N$: the $k$th electron raises the total spin by 1/2 if $p_k=0$ and lowers it by 1/2 if $p_k=1$. Let $\nu_k$ be the number of lowering steps and $D_k$ the number of down spins among the first $k$ electrons. Then

$$S_k=\frac k2-\nu_k,\qquad M_k=\frac k2-D_k .$$

A path is valid if $2\nu_k\le k$ for every $k$. The condition $|M_k|\le S_k$ reads $\nu_k\le D_k\le k-\nu_k$.

Couple an old spin $j$ to one new electron at total projection $M$. Two product states are available, $|j,M-\frac12\rangle|0\rangle$ and $|j,M+\frac12\rangle|1\rangle$. The squared total spin is

$$\mathbf S^2=j(j+1)+\tfrac34+2j_zs_z+j_+s_-+j_-s_+ .$$

The diagonal elements of the last three terms are $M-\frac12$ and $-(M+\frac12)$. With $L=j+\frac12$, the ladder factor linking the two states is

$$r=\sqrt{j(j+1)-(M-\tfrac12)(M+\tfrac12)}=\sqrt{L^2-M^2}.$$

The last three terms therefore form the matrix

$$-\frac12+\begin{pmatrix}M&r\\ r&-M\end{pmatrix}.$$

Its eigenvalues are $-\frac12\pm L$, because $M^2+r^2=L^2$. The upper one, $j$, gives $\mathbf S^2=(j+\frac12)(j+\frac32)$, the raised spin. The lower one, $-j-1$, gives $\mathbf S^2=(j-\frac12)(j+\frac12)$, the lowered spin. Writing $M=L\cos2\theta$ and $r=L\sin2\theta$ with $0\le\theta\le\pi/2$, the eigenvectors are

$$\text{raised: }(\cos\theta,\sin\theta),\qquad \text{lowered: }(-\sin\theta,\cos\theta),$$

and $\cos^2\theta=(1+M/L)/2$. Before step $k$ we have $j=(k-1)/2-\nu$ with $\nu=\nu_{k-1}$, so $L=k/2-\nu$. With $M=k/2-D$ and $D=D_k$,

$$\boxed{\cos^2\theta=\frac{k-\nu-D}{k-2\nu},\qquad \sin^2\theta=\frac{D-\nu}{k-2\nu}}$$

The signs must also agree between different $M$. Apply $S_-=j_-+s_-$, which conserves total spin. On a raised state it gives nonnegative components, hence a positive multiple of the next raised state. On a lowered state the $|0\rangle$ component stays negative until the bottom of the multiplet, as in the next lowered state, so the multiple is again positive. This is the Condon–Shortley phase choice, with the old spin coupled first.

## The cascade

Use the convention

$$R_y(\phi)=\begin{pmatrix}\cos\frac\phi2&-\sin\frac\phi2\\ \sin\frac\phi2&\cos\frac\phi2\end{pmatrix}.$$

Start with counters $D=\nu=0$. For $k=1,\dots,N$:

1. Add $s_k$ to $D$. The two product states above now share the same $D$ and differ in qubit $k$ alone.
2. Apply $R_y(-2\theta)$ to qubit $k$, with the angle selected by $\nu$ and $D$. The qubit now holds $p_k$.
3. Add $p_k$ to $\nu$.

The edges need inspection. At $D=\nu$ the input must have $s_k=0$, since $s_k=1$ would require $D_{k-1}<\nu$. There $\theta=0$ and the output is $p_k=0$. At $D=k-\nu$ the input must have $s_k=1$, there $\theta=\pi/2$, and the output is again $p_k=0$. A spin of zero has $k-2\nu=1$, so it meets just these two cases and is never lowered.

By induction, the output $|p\rangle|D\rangle|\nu\rangle$ labels a joint eigenstate of every $\mathbf S_k^2$ and of total $S_z$. The operator $S_-$ lowers the projection $M$ by 1 and leaves the total spin $S$ and the path unchanged. It therefore changes $D$ to $D+1$, with factor

$$f=\sqrt{(S+M)(S-M+1)}=\sqrt{(N-\nu-D)(D-\nu+1)} .$$

A permutation $\Pi$ of the electrons commutes with $\mathbf S^2$, $S_z$ and $S_-$. It therefore preserves $\nu$ and $D$, and for two paths with equal $\nu$

$$\langle p,D{+}1|\Pi|p',D{+}1\rangle=\frac1f\langle p,D{+}1|S_-\Pi|p',D\rangle=\langle p,D|\Pi|p',D\rangle .$$

Permutations thus act on the path register, identically for every $D$, while spin rotations act on the $D$ register within each $\nu$. This is the separation that the Schur transform provides. A gate-level test with $N=5$ confirmed it for all 32 labels, using explicit matrices for the partial spins, $S_-$ and the swaps of neighbouring electrons.

## Running it backwards

For one CSF the path is known in advance, so $\nu$ needs no qubits. Prepare $|p\rangle|D_N\rangle$ with X gates. Then, for $k=N,\dots,1$, apply $R_y(2\theta)$ to qubit $k$ and subtract the resulting $s_k$ from $D$. The rotation acts as

$$|0\rangle\to\cos\theta|0\rangle+\sin\theta|1\rangle,\qquad |1\rangle\to-\sin\theta|0\rangle+\cos\theta|1\rangle .$$

The zeros of $\sin\theta$ and $\cos\theta$ at the edges keep every branch within $\nu_{k-1}\le D_{k-1}\le k-1-\nu_{k-1}$. At $k=1$ this forces $D_0=0$ in all branches. The counter is therefore left unentangled with the spins and can be reused.

For the singlet of the opening, $N=8$, the path is 00001111 and $D_8=4$. The first four steps build spin 2 on A, and the last four reduce the total to zero. Follow the branch in which each electron on B comes out down:

| $k$ | $\nu_{k-1}$ | $D_k$ | $\cos^2\theta$ |
|---|---|---|---|
| 8 | 3 | 4 | $(8-3-4)/(8-6)=1/2$ |
| 7 | 2 | 3 | $(7-2-3)/(7-4)=2/3$ |
| 6 | 1 | 2 | $(6-1-2)/(6-2)=3/4$ |
| 5 | 0 | 1 | $(5-0-1)/5=4/5$ |

Now $D=0$, so the electrons on A are up with certainty. The product is the weight 1/5.

The same count works for $n$ electrons per site. At $k=n+q$ this branch has $\nu=q-1$ and $D=q$, so

$$\cos^2\theta=\frac{n+1-q}{n+2-q},\qquad \prod_{q=1}^{n}\frac{n+1-q}{n+2-q}=\frac1{n+1}.$$

The numerator of each factor cancels the denominator of the next. For $n=1$ this is the two-electron singlet with weight 1/2. For large $n$ the weight vanishes as $1/n$.

The remaining amplitudes follow from symmetry. A singlet with $S_A=2$ requires $S_B=2$. Let $|i\rangle$ be the normalized, symmetric state of one site with $i$ down spins, and write the singlet as $\sum_i c_i|i\rangle_A|4-i\rangle_B$. Total $S_+$ must annihilate it. The component $|i-1\rangle_A|4-i\rangle_B$ receives $\sqrt{i(5-i)}\,c_i$ from A and $\sqrt{i(5-i)}\,c_{i-1}$ from B, so $c_i=-c_{i-1}$. Normalization gives $|c_i|=1/\sqrt5$, and $c_0>0$ because the branch above contains only positive cosines. Each symmetric state is spread evenly over $\binom4i$ spin patterns, hence

$$\text{amplitude}=\frac{(-1)^i}{\sqrt5\binom4i}.$$

The values are $0.447$, $-0.112$, $0.0745$, $-0.112$ and $0.447$ for $i=0,\dots,4$, on $1+16+36+16+1=70$ determinants. The circuit reproduced all of them.

With $H=J\,\mathbf S_A\cdot\mathbf S_B$ and $J>0$, the singlet has energy

$$\frac J2(0-6-6)=-6J .$$

In the determinant the transverse terms have zero expectation value, leaving $2\cdot(-2)J=-4J$. Its $\langle\mathbf S^2\rangle=6+6+2(-4)=4$ shows the spin contamination. For general site spin $S=n/2$ the energies are $-JS(S+1)$ and $-JS^2$. Their difference $JS$, divided by the magnitude $JS(S+1)$ of the singlet energy, is $1/(S+1)$. This vanishes for large spins, but so does the overlap: a small relative energy error does not imply a good initial state.

## From selected angles to elementary gates

At step $k$ the counter obeys $D\le k$, so $b=\lfloor\log_2k\rfloor+1$ bits suffice. This number is used throughout, although a fixed path can need fewer: in the example $D=4$ at $k=8$ fits in three bits. To add $s_k$, set $c_0=s_k$ and compute carries $c_{i+1}=c_i\wedge D_i$ with $b-1$ Toffolis. Then, from the top bit down, flip $D_i$ if $c_i=1$ and erase the carry $c_i$ before $D_{i-1}$ is changed. Erasure costs another $b-1$ Toffolis. Subtraction is the reversed sequence. For $N=8$ the total is

$$0+2\cdot2+4\cdot4+6=26 .$$

The selected rotation has a table $\phi(D)$ with $2^b$ entries. Let $g_i$ run through a Gray code, in which neighbouring words differ in one bit. Alternate plain rotations $R_y(\alpha_i)$ with CNOTs from the counter bit that changes. Before rotation $i$ the target has been flipped $D\cdot g_i$ times modulo 2. Since $XR_y(\alpha)X=R_y(-\alpha)$, the combined angle is

$$\phi(D)=\sum_i(-1)^{D\cdot g_i}\alpha_i,\qquad \alpha_i=2^{-b}\sum_D(-1)^{D\cdot g_i}\phi(D).$$

The inversion holds because $\sum_D(-1)^{D\cdot(g_i\oplus g_l)}=2^b\delta_{il}$. A final CNOT closes the Gray cycle and removes the remaining flip.

Since $2^b\le2k$, the number of rotations obeys

$$R\le\sum_{k=1}^N2k=N(N+1).$$

For $N$ a power of two the sum can be done. The $2^a$ values of $k$ from $2^a$ to $2^{a+1}-1$ cost $2^{a+1}$ rotations each, and the last step costs $2N$:

$$R=\sum_{a=0}^{\log_2N-1}2\cdot4^a+2N=\frac23(N^2-1)+2N .$$

For $N=8$ this is $42+16=58$.

A general superposition of different paths can be prepared with the full transform, with $\nu$ in a register that starts, for each path, at that path's own $\nu_N$. Special cases need less: the paths 0011 and 0101 differ only in $\nu_2$, and path qubit 2 itself can select the angle at $k=3$. In the full transform the largest $\nu_{k-1}$ is $\lfloor(k-1)/2\rfloor$, so its part of the table has at most $\max(1,k-1)\le k$ entries. The total is at most $\sum_k2k^2=N(N+1)(2N+1)/3$ rotations. For $N=8$ the constructed circuit has 190, against a bound of 408. Preparing the superposition in the path register is a separate cost.

## Rotations from additions, and their error

A fault-tolerant machine must build each rotation from a discrete gate set. Take a $B$-qubit phase-gradient state

$$|G\rangle=2^{-B/2}\sum_{x=0}^{2^B-1}e^{-2\pi ix/2^B}|x\rangle .$$

Adding an integer $a$ modulo $2^B$ and relabelling $y=x+a$ gives $e^{2\pi ia/2^B}|G\rangle$. If the target qubit controls the addition, it acquires $\mathrm{diag}(1,e^{i\phi})$ with $\phi=2\pi a/2^B$, and $|G\rangle$ survives for reuse. With $P=\mathrm{diag}(1,i)$ and the Hadamard gate $h$, the relations $hZh=X$ and $PXP^\dagger=Y$ give

$$P\,h\,\mathrm{diag}(1,e^{i\phi})\,h\,P^\dagger=e^{i\phi/2}e^{-i\phi Y/2}=e^{i\phi/2}R_y(\phi).$$

The phase is global because the Gray-code rotations are not themselves controlled.

To control the addition, copy the bits of $a$ into a register with CNOTs from the target qubit, add, and undo the copy. The carry out of bits $a_i$, $x_i$ and carry $c_i$ is their majority,

$$a_i\oplus(a_i\oplus x_i)(a_i\oplus c_i),$$

which takes one Toffoli to write onto $a_i$ and one to erase. Computing all $B$ carries in this way, an addition costs $2B$ Toffolis, the figure used below. The carry out of the top bit is not needed modulo $2^B$, and omitting it lowers the cost to $2B-2$.

Rounding an angle to the grid of spacing $2\pi/2^B$ causes an error $|\delta|\le\pi/2^B$. In operator norm,

$$\|R_y(\phi+\delta)-R_y(\phi)\|=|e^{i\delta/2}-1|=2|\sin(\delta/4)|\le\frac{|\delta|}2 .$$

Replace the rotations one at a time. All other gates preserve the norm, so the triangle inequality gives the state error

$$\eta\le\frac{\pi R}{2^{B+1}},\qquad B=\left\lceil\log_2\frac{\pi R}{2\varepsilon}\right\rceil$$

for a permitted error $\varepsilon$ relative to a state of unit norm. With $R=58$ and $\varepsilon=10^{-4}$, the logarithm is 19.8 and $B=20$. The bound is then $8.7\times10^{-5}$ and the computed error $7.3\times10^{-6}$, twelve times smaller. At $B=10$ the error is $5.5\times10^{-3}$ against a bound of $8.9\times10^{-2}$. The bound assumes maximal rounding errors that all add in one direction. The ten extra bits reduce the bound by 1024 but the error by about 750, since the individual remainders change with the grid.

The energy is less sensitive than the state. Write the normalized prepared state as $\psi+\chi$, with $\|\chi\|=\eta$. Since $(H+6J)\psi=0$, the terms linear in $\chi$ vanish:

$$\langle H\rangle+6J=\langle\chi|(H+6J)|\chi\rangle\le10J\eta^2 .$$

Here $10J$ is the width of the spectrum, from $-6J$ to $+4J$. At $\eta=10^{-4}$ the energy error is at most $10^{-7}J$. For a Hamiltonian of which the CSF is not an eigenstate, the linear terms generally remain.

## Cost and scope

As constructed, the example uses $26+2\cdot20\cdot58=2346$ Toffolis. This is not a minimum. Six of the 58 angles are multiples of $\pi/2$ and need no addition, and at $k=8$ the counter value is known in advance, so a single $R_y(\pi/2)$ can replace the 16 rotations of that step. It uses 15 qubits for spins, counter and carries, and 56 once the two 20-bit registers and the adder's carry are included. With $\varepsilon=10^{-4}$ fixed, singlets built from $N/2$ raising and then $N/2$ lowering steps give:

| $N$ | $R$ | $B$ | Toffolis | determinants with $M=0$ |
|---|---|---|---|---|
| 8 | 58 | 20 | 2346 | 70 |
| 16 | 202 | 22 | 8964 | $1.3\times10^4$ |
| 32 | 746 | 24 | 36014 | $6.0\times10^8$ |
| 64 | 2858 | 26 | 149144 | $1.8\times10^{18}$ |

The last doubling multiplies the Toffolis by 4.1: a factor 3.8 from $R$ and 1.08 from $B$. In general the count is at most $2BN(N+1)+2N\log_2N$, which is $O(N^2\log(N/\varepsilon))$.

These counts omit the one-time preparation of $|G\rangle$. It is a product of $B$ single-qubit states, whose phases can be synthesized at polylogarithmic cost by the Solovay–Kitaev theorem. A norm error in $|G\rangle$ adds at most its own size to the final error, because the later gates are unitary. Hardware faults are not included in $\varepsilon$.

To obtain an electronic state, order the Jordan–Wigner modes as up, down within each orbital. Use each spin qubit as the down mode, and make the up mode from a fresh $|0\rangle$ by a CNOT followed by X. Spin lowering moves an electron between adjacent modes, so no sign from other orbitals appears. A closed shell is a singlet pair, and an empty orbital contributes nothing. A test with four open shells and one closed shell, path 0010 and $D=2$, gave the required $\mathbf S^2$ after every orbital.

The two-site singlet can serve as a starting state for a pair of antiferromagnetically coupled magnetic ions with four unpaired electrons each. It contains no charge transfer between the ions and no orbital relaxation. In a spin-free molecular Hamiltonian with these effects and a singlet ground state it has the right spin, but is in general not an eigenstate, and its overlap with the ground state must be assessed separately. Spin–orbit coupling gives spin-2 ions a zero-field splitting that does not conserve total spin. With $K(S_{Az}^2+S_{Bz}^2)$ added to $H$, which assumes a common anisotropy axis on the two ions, the weight of the singlet in the ground state falls to 0.80 at $K=-J/2$ and to 0.64 at $K=-J$, where the weight of the determinant has risen to 0.47. At $K=-J$ the first excited state lies only $0.07J$ higher and holds a further 0.48 of the determinant. For $|K|=J/10$ the singlet weight is still 0.99, and for $K>0$ the determinant loses weight, down to 0.045 at $K=J/2$. The values depend on the axes: with $K(S_{Az}^2+S_{Bx}^2)$ instead, the singlet weight is 0.93 at $K=-J/2$ and 0.74 at $K=-J$. These weights come from diagonalizing $H$ with the added term; the circuit values are collected in the numerical output below.

## Computed values

```
Clebsch-Gordan coefficients compared: 70
Schur test: N = 5 , labels = 32
Example: N = 8 , path = 00001111 , D = 4
k=8 nu=3 D=4: theta=0.785398 rad, P(down)=0.500000
k=7 nu=2 D=3: theta=0.615480 rad, P(down)=0.666667
k=6 nu=1 D=2: theta=0.523599 rad, P(down)=0.750000
k=5 nu=0 D=1: theta=0.463648 rad, P(down)=0.800000
Product of the four probabilities: 0.200000
Weight of determinant 00001111 in CSF: 0.200000
Determinants in CSF: 70
0 down on A: 1 determinants, amplitude +0.447214
1 down on A: 16 determinants, amplitude -0.111803
2 down on A: 36 determinants, amplitude +0.074536
3 down on A: 16 determinants, amplitude -0.111803
4 down on A: 1 determinants, amplitude +0.447214
<S^2> (hbar^2): CSF 0.000000, determinant 4.000000
Energy (J): CSF -6.000000, determinant -4.000000
Allowed rounding error eps: 1.0e-04
B=10 bits: state error 5.472e-03, bound 8.897e-02
B=20 bits: state error 7.311e-06, bound 8.689e-05
Example CNOTs before rotation synthesis: 79
Example counter Toffolis: 26
Example qubits: spins + counter + carries = 15
Example qubits with angle, gradient and adder carry: 56
Singlet CSF, path = N/2 raising then N/2 lowering steps:
N=8: rotations 58, B 20, Toffolis 2346
  full-transform rotations 190, determinants 7.000e+01
N=16: rotations 202, B 22, Toffolis 8964
  full-transform rotations 1342, determinants 1.287e+04
N=32: rotations 746, B 24, Toffolis 36014
  full-transform rotations 10046, determinants 6.011e+08
N=64: rotations 2858, B 26, Toffolis 149144
  full-transform rotations 77630, determinants 1.833e+18
```
